# GIAO nuclear shielding in a polarisable continuum without magnetic surface-charge response: a program that tests the result

```python
"""GIAO nuclear shielding in a polarisable continuum: test of the result that
first-order surface charges vanish for magnetic perturbations, so that
  F^B = h^B + G2^B[P0] + G2[P^B] - sum_k q0_k v_k^B
holds without any response of the surface charges.
Symbols (atomic units): B magnetic field, m nuclear moment times alpha^2,
P density matrix, G2 two-electron part of the Fock matrix F, q surface charges,
v_k matrix of 1/|r-s_k| at surface point s_k, superscript B a field derivative.
Basis: s Gaussians with London phases exp(-i/2 (B x R).r), each on its centre R.
The shielding is alpha^2 times the mixed derivative d2G/dB dm of the free energy G."""
from types import SimpleNamespace as Box
from math import factorial
import numpy as np
from scipy.linalg import eigh
from scipy.special import erf
from scipy.constants import fine_structure

PPM = 1e6 * fine_structure**2
AXES = np.eye(3)


def boys0(z):
    root = np.sqrt(z + 1e-30)
    return 0.5 * np.sqrt(np.pi) * erf(root) / root


def boys12(z):
    """Boys functions of order 1 and 2 for complex argument."""
    small = abs(z) < 1.0
    zs, zl = np.where(small, z, 0), np.where(small, 1, z)
    s1, s2 = [sum((-zs)**k / (factorial(k) * (2*n + 2*k + 1)) for k in range(20))
              for n in (1, 2)]
    f1 = (boys0(zl) - np.exp(-zl)) / (2 * zl)
    f2 = (3 * f1 - np.exp(-zl)) / (2 * zl)
    return np.where(small, s1, f1), np.where(small, s2, f2)


def integrals(B, mol):
    """All matrices over London Gaussians at finite field B."""
    B = np.asarray(B, float)
    a, R, n = mol.exps, mol.centres, len(mol.exps)
    norm = (2 * a / np.pi)**0.75
    k = 0.5 * np.cross(B, R)
    p = a[:, None] + a[None]
    aR = a[:, None] * R
    P = (aR[:, None] + aR[None] + 0.5j * (k[:, None] - k[None])) / p[..., None]
    a2 = a * np.sum(R * R, axis=1)
    E = np.outer(norm, norm) * np.exp(p * np.sum(P * P, -1) - a2[:, None] - a2[None])
    S = E * (np.pi / p)**1.5
    dl, dr = P - R[:, None], P - R[None]
    left = -2j * a[:, None, None] * dl + 0.5 * np.cross(B, dl)
    right = 2j * a[None, :, None] * dr + 0.5 * np.cross(B, dr)
    T = 0.5 * S * (np.sum(left * right, -1)
                   + (12 * np.outer(a, a) + 0.5 * B @ B) / (2 * p))

    def coulomb(points):
        D = P[None] - points[:, None, None]
        return 2 * np.pi / p * E * boys0(p * np.sum(D * D, -1))

    vnuc = coulomb(mol.nuclei)
    h = T - np.tensordot(mol.Z, vnuc, 1)
    Pf, pf, Ef = P.reshape(-1, 3), p.ravel(), E.ravel()
    D = Pf[:, None] - Pf[None]
    psum, pprod = pf[:, None] + pf[None], np.outer(pf, pf)
    eri = (2 * np.pi**2.5 / (pprod * np.sqrt(psum)) * np.outer(Ef, Ef)
           * boys0(pprod / psum * np.sum(D * D, -1)))
    exchange = eri.reshape(n, n, n, n).transpose(0, 3, 2, 1).reshape(n*n, n*n)
    # operator linear in the moment of nucleus 0
    K = mol.nuclei[0]
    D = P - K
    f1, f2 = boys12(p * np.sum(D * D, -1))
    pre = 4 * np.pi * E
    W = (pre * f1)[..., None] * D
    WB = ((pre * (f1 - f2) * (D @ B))[..., None] * D
          + (pre * f1 / (2 * p))[..., None] * B)
    d = K - R
    Md = 2j * a[:, None] * d + 0.5 * np.cross(B, d)
    hm = 0.5 * (vnuc[0][..., None] * B - WB) + np.cross(W, Md[None])
    return Box(S=S, h=h, g=eri - 0.5 * exchange, v=coulomb(mol.surface),
               hm=np.moveaxis(hm, -1, 0), vprobe=vnuc[0],
               dip=np.moveaxis(S[..., None] * P, -1, 0))


def two_electron(g, P):
    return (g @ P.T.ravel()).reshape(P.shape)


def trace(P, X):
    return np.sum(P.T * X)


def scf(I, mol, extra=0.0, start=None, frozen=None):
    """Self-consistent field; charges relax unless frozen ones are given."""
    n, no = len(mol.exps), mol.nocc
    P = np.zeros((n, n), complex) if start is None else start
    h = I.h + extra
    vn = np.sum(mol.Z / np.linalg.norm(mol.surface[:, None] - mol.nuclei[None],
                                       axis=-1), axis=1)

    def charges(P):
        V = vn - np.einsum('kmn,nm->k', I.v, P).real
        return V, (-mol.Q @ V if frozen is None else frozen)

    for it in range(800):
        V, q = charges(P)
        F = h + two_electron(I.g, P) - np.tensordot(q, I.v, 1)
        F = 0.5 * (F + F.conj().T)
        e, C = eigh(F, 0.5 * (I.S + I.S.conj().T))
        new = 2 * C[:, :no] @ C[:, :no].conj().T
        change = abs(new - P).max()
        P = new if (it == 0 or change < 1e-10) else 0.7 * new + 0.3 * P
        if change < 1e-10:
            break
    assert change < 1e-10, "SCF not converged"
    V, q = charges(P)
    energy = trace(P, h + 0.5 * two_electron(I.g, P)).real
    energy += (0.5 if frozen is None else 1.0) * q @ V
    for i in range(len(mol.Z)):
        for j in range(i):
            energy += mol.Z[i] * mol.Z[j] / np.linalg.norm(mol.nuclei[i] - mol.nuclei[j])
    return Box(P=P, C=C, e=e, q=q, E=energy)


def field_derivatives(mol, step=2e-4):
    out = []
    for axis in AXES:
        up, dn = integrals(step * axis, mol), integrals(-step * axis, mol)
        out.append(Box(**{name: (getattr(up, name) - getattr(dn, name)) / (2 * step)
                          for name in ('S', 'h', 'g', 'v', 'hm')}))
    return out


def response_shielding(mol, I, ref, derivs, london=True):
    """Shielding from the response equations without charge response."""
    no, C, e = mol.nocc, ref.C, ref.e
    Co = C[:, :no]
    sigma, parts, P1s = np.zeros((3, 3)), np.zeros(2), []
    for a, d in enumerate(derivs):
        fixed = d.h + two_electron(d.g, ref.P)
        if london:
            fixed = fixed - np.tensordot(ref.q, d.v, 1)
        S1 = C.conj().T @ d.S @ Co
        P1 = np.zeros_like(ref.P)
        for it in range(500):
            F1 = C.conj().T @ (fixed + two_electron(I.g, P1)) @ Co
            U = -0.5 * S1
            U[no:] = -(F1[no:] - S1[no:] * e[:no]) / (e[no:, None] - e[None, :no])
            half = C @ U @ Co.conj().T
            new = 2 * (half + half.conj().T)
            change = abs(new - P1).max()
            P1 = new
            if change < 1e-10:
                break
        assert change < 1e-10, "response equations not converged"
        P1s.append(P1)
        for b in range(3):
            first = trace(ref.P, d.hm[b]).real
            second = trace(P1, I.hm[b]).real
            sigma[a, b] = first + second
            if a == b:
                parts += np.array([first, second]) / 3
    return sigma * PPM, parts * PPM, P1s


# ---------------------------------------------------------------- model
Z = np.array([1.3, 0.7, 1.3, 0.7])
nuclei = np.array([[0, 0, 0], [0, 0, 1.6], [2.4, 0.4, 0.2], [2.6, 1.0, 1.8]], float)
shell = [3.0, 0.8, 0.25]
lobe_exp, lobe_shift = 0.6, 0.6
centres = [R for R in nuclei for _ in shell]
exps = shell * len(nuclei)
for axis in AXES:
    for sign in (1, -1):
        centres.append(nuclei[0] + sign * lobe_shift * axis)
        exps.append(lobe_exp)
eps, radius, npts = 40.0, 4.0, 150
middle = np.array([1.2, 0.4, 0.9])
idx = np.arange(npts) + 0.5
cos_t = 1 - 2 * idx / npts
azim = np.pi * (1 + 5**0.5) * idx
sin_t = np.sqrt(1 - cos_t**2)
surface = middle + radius * np.c_[sin_t * np.cos(azim), sin_t * np.sin(azim), cos_t]
dist = np.linalg.norm(surface[:, None] - surface[None], axis=-1)
np.fill_diagonal(dist, 1.0)
Kmat = 1 / dist
np.fill_diagonal(Kmat, 1.07 * np.sqrt(4 * np.pi / (4 * np.pi * radius**2 / npts)))
factor = (eps - 1) / eps
Q = factor * np.linalg.inv(Kmat)
Q = 0.5 * (Q + Q.T)
common = dict(Z=Z, exps=np.array(exps), nocc=2)
mol = Box(nuclei=nuclei, centres=np.array(centres), surface=surface, Q=Q, **common)
gas = Box(nuclei=nuclei, centres=np.array(centres), surface=surface, Q=0 * Q, **common)

# cavity: off-centre unit charge against the image-charge energy
offset = 1.0
Vpt = 1 / np.linalg.norm(surface - middle - np.array([0, 0, offset]), axis=1)
cav_num = -0.5 * Vpt @ Q @ Vpt
cav_ref = -0.5 * factor * radius / (radius**2 - offset**2)
assert abs(cav_num / cav_ref - 1) < 0.02

# one-centre limit: isotropic shielding is <sum 1/r>/3
atom = Box(Z=np.array([1.8]), nuclei=np.array([[0.5, -0.3, 0.7]]),
           centres=np.array([[0.5, -0.3, 0.7]] * 3), exps=np.array([4.0, 1.2, 0.4]),
           nocc=1, surface=surface, Q=0 * Q)
Ia = integrals(np.zeros(3), atom)
ra = scf(Ia, atom)
atom_sig = np.trace(response_shielding(atom, Ia, ra, field_derivatives(atom))[0]) / 3
atom_ref = PPM * trace(ra.P, Ia.vprobe).real / 3
assert abs(atom_sig - atom_ref) < 1e-3

# reference states and response shieldings
I0 = integrals(np.zeros(3), mol)
sol, vac = scf(I0, mol), scf(I0, gas)
derivs = field_derivatives(mol)
sig_sol, parts_sol, P1s = response_shielding(mol, I0, sol, derivs)
sig_vac, parts_vac, _ = response_shielding(gas, I0, vac, derivs)
sig_cut, _, _ = response_shielding(mol, I0, sol, derivs, london=False)

# the two traces in the first-order surface potential vanish separately
tr_resp = max(abs(np.einsum('kmn,nm->k', I0.v, P1)).max() for P1 in P1s)
tr_lond = max(abs(np.einsum('kmn,nm->k', d.v, sol.P)).max() for d in derivs)
size_P1 = max(abs(P1).max() for P1 in P1s)
size_vB = max(abs(d.v).max() for d in derivs)
assert tr_resp < 1e-7 and tr_lond < 1e-7 and size_P1 > 1e-3 and size_vB > 1e-3

# London derivative of the reaction-field operator by Gauss-Hermite quadrature
i, j = 1, 10
x, w = np.polynomial.hermite.hermgauss(20)
nodes = np.stack(np.meshgrid(x, x, x, indexing='ij'), -1).reshape(-1, 3)
weights = np.einsum('i,j,k->ijk', w, w, w).ravel()
ai, aj, Ri, Rj = mol.exps[i], mol.exps[j], mol.centres[i], mol.centres[j]
pij = ai + aj
pts = (ai * Ri + aj * Rj) / pij + nodes / np.sqrt(pij)
u = -np.sum(sol.q / np.linalg.norm(pts[:, None] - surface[None], axis=-1), axis=1)
pref = ((4 * ai * aj / np.pi**2)**0.75 * pij**-1.5
        * np.exp(-ai * aj / pij * np.sum((Ri - Rj)**2)))
quad = 0.5 * np.cross(Ri - Rj, pref * (weights * u) @ pts)
london = np.array([-(sol.q @ d.v[:, i, j]).imag for d in derivs])
assert abs(quad - london).max() < 1e-4 * abs(quad).max()

# definition: mixed differences of the free energy with relaxed charges
step = 1e-3
fields = {(a, s): integrals(s * step * AXES[a], mol) for a in range(3) for s in (1, -1)}
for I in fields.values():
    assert abs(I.hm - I.hm.conj().transpose(0, 2, 1)).max() < 1e-9
    assert abs(I.h - I.h.conj().T).max() < 1e-9


def mixed_difference(a, b, frozen=None):
    total = sum(s * t * scf(fields[a, s], mol, t * step * fields[a, s].hm[b],
                            sol.P, frozen).E for s in (1, -1) for t in (1, -1))
    return PPM * total / (4 * step**2)


sig_def = np.array([[mixed_difference(a, b) for b in range(3)] for a in range(3)])
err_def = abs(sig_def - sig_sol).max()
assert err_def < 5e-3
frozen_zz = mixed_difference(2, 2, frozen=sol.q)
assert abs(frozen_zz - sig_def[2, 2]) < 5e-3
assert abs(sig_cut - sig_def).max() > 2e-2


# first-order charges: magnetic field, moment, electric field acting on the
# electrons only (its potential at the surface points is left out), and magnetic
# field at finite moment, where the real operator bilinear in B and m also adds
def charge_slope(up, dn):
    return np.sum(abs(up.q - dn.q)) / (2 * step)


dq_B = max(charge_slope(scf(fields[a, 1], mol, start=sol.P),
                        scf(fields[a, -1], mol, start=sol.P)) for a in range(3))
dq_m = max(charge_slope(scf(I0, mol, step * I0.hm[b], sol.P),
                        scf(I0, mol, -step * I0.hm[b], sol.P)) for b in range(3))
dq_E = charge_slope(scf(I0, mol, step * I0.dip[2], sol.P),
                    scf(I0, mol, -step * I0.dip[2], sol.P))
moment = 0.1
dq_cur = charge_slope(*[scf(fields[2, s], mol, moment * fields[2, s].hm[2], sol.P)
                        for s in (1, -1)])
assert dq_B < 1e-6 and dq_m < 1e-6
assert dq_E > 1e-2 and dq_cur > 1e-5 and dq_cur > 100 * dq_B

# translation of solute and cavity together
shift = np.array([3.0, -2.0, 4.0])
moved = Box(nuclei=nuclei + shift, centres=mol.centres + shift,
            surface=surface + shift, Q=Q, **common)
Im = integrals(np.zeros(3), moved)
rm = scf(Im, moved)
dm = field_derivatives(moved)
sig_mov, _, _ = response_shielding(moved, Im, rm, dm)
sig_mov_cut, _, _ = response_shielding(moved, Im, rm, dm, london=False)
err_mov = abs(sig_mov - sig_sol).max()
assert err_mov < 2e-3
assert abs(sig_mov_cut - sig_cut).max() > 2e-2


def iso(s):
    return np.trace(s) / 3


def dipole(state):
    return np.linalg.norm(Z @ nuclei - [trace(state.P, D).real for D in I0.dip])


for c, (zc, Rc) in enumerate(zip(Z, nuclei)):
    print(f"centre {c+1}: charge {zc:.1f} e, position {Rc} bohr")
print("s exponents on each centre:", shell, "bohr^-2")
print(f"6 lobes around centre 1: exponent {lobe_exp} bohr^-2, shift {lobe_shift} bohr")
print(f"basis functions {len(exps)}, electrons {2*mol.nocc}")
print(f"permittivity {eps:.0f}, cavity radius {radius} bohr, points {npts}")
print(f"cavity centre {middle} bohr")
print(f"off-centre unit charge, shift {offset} bohr: energy {cav_num:.5f} hartree")
print(f"  image-charge value {cav_ref:.5f} hartree")
print(f"one-centre test (Z=1.8, 2 electrons): response {atom_sig:.4f} ppm")
print(f"  <1/r>/3 value {atom_ref:.4f} ppm")
print(f"energy vacuum {vac.E:.6f}, solvent {sol.E:.6f} hartree")
print(f"dipole vacuum {dipole(vac):.4f}, solvent {dipole(sol):.4f} e bohr")
print(f"orbital gap vacuum {vac.e[2]-vac.e[1]:.4f}, solvent {sol.e[2]-sol.e[1]:.4f} hartree")
print(f"sum of |q0| {np.sum(abs(sol.q)):.4f} e, sum of q0 {np.sum(sol.q):.4f} e")
print(f"largest |P^B| element {size_P1:.4f} a.u., |v^B| element {size_vB:.4f} a.u.")
print(f"largest |Tr P^B v| {tr_resp:.1e} a.u., |Tr P0 v^B| {tr_lond:.1e} a.u.")
print(f"sum |dq/dB| {dq_B:.1e} a.u., sum |dq/dm| {dq_m:.1e} a.u.")
print(f"sum |dq/dE| electric field along z, acting on electrons only {dq_E:.4f} a.u.")
print(f"sum |dq/dB| at finite moment (alpha^2 m = {moment} a.u.) {dq_cur:.2e} a.u.")
print("London element, quadrature  ", np.array2string(quad, precision=7), "a.u.")
print("London element, differences ", np.array2string(london, precision=7), "a.u.")
print("shielding of centre 1, isotropic:")
print(f"  vacuum {iso(sig_vac):.4f} ppm")
print(f"    P0 term {parts_vac[0]:.4f}, P^B term {parts_vac[1]:.4f} ppm")
print(f"  solvent, response formula {iso(sig_sol):.4f} ppm")
print(f"    P0 term {parts_sol[0]:.4f}, P^B term {parts_sol[1]:.4f} ppm")
print(f"  solvent, energy differences {iso(sig_def):.4f} ppm")
print(f"  solvent shift {iso(sig_sol)-iso(sig_vac):.4f} ppm")
print(f"  largest tensor deviation formula/energy {err_def:.1e} ppm")
print(f"zz: relaxed charges {sig_def[2,2]:.4f}, frozen charges {frozen_zz:.4f} ppm")
print(f"London term omitted: isotropic {iso(sig_cut):.4f} ppm")
print(f"after translation by {shift} bohr:")
print(f"  full {iso(sig_mov):.4f} ppm, London term omitted {iso(sig_mov_cut):.4f} ppm")
print(f"  largest tensor change of the full result {err_mov:.1e} ppm")
print("OK")
```

Printed output:

```
centre 1: charge 1.3 e, position [0. 0. 0.] bohr
centre 2: charge 0.7 e, position [0.  0.  1.6] bohr
centre 3: charge 1.3 e, position [2.4 0.4 0.2] bohr
centre 4: charge 0.7 e, position [2.6 1.  1.8] bohr
s exponents on each centre: [3.0, 0.8, 0.25] bohr^-2
6 lobes around centre 1: exponent 0.6 bohr^-2, shift 0.6 bohr
basis functions 18, electrons 4
permittivity 40, cavity radius 4.0 bohr, points 150
cavity centre [1.2 0.4 0.9] bohr
off-centre unit charge, shift 1.0 bohr: energy -0.13032 hartree
  image-charge value -0.13000 hartree
one-centre test (Z=1.8, 2 electrons): response 52.4373 ppm
  <1/r>/3 value 52.4373 ppm
energy vacuum -2.421641, solvent -2.425837 hartree
dipole vacuum 0.5767, solvent 0.6784 e bohr
orbital gap vacuum 0.6229, solvent 0.6330 hartree
sum of |q0| 0.3034 e, sum of q0 -0.0030 e
largest |P^B| element 1.5559 a.u., |v^B| element 0.5556 a.u.
largest |Tr P^B v| 3.0e-16 a.u., |Tr P0 v^B| 1.2e-16 a.u.
sum |dq/dB| 0.0e+00 a.u., sum |dq/dm| 0.0e+00 a.u.
sum |dq/dE| electric field along z, acting on electrons only 4.2400 a.u.
sum |dq/dB| at finite moment (alpha^2 m = 0.1 a.u.) 3.13e-02 a.u.
London element, quadrature   [-1.3314030e-05  4.9243789e-05 -8.1262831e-06] a.u.
London element, differences  [-1.3314030e-05  4.9243788e-05 -8.1262830e-06] a.u.
shielding of centre 1, isotropic:
  vacuum 29.7567 ppm
    P0 term 35.1444, P^B term -5.3877 ppm
  solvent, response formula 30.0565 ppm
    P0 term 35.3618, P^B term -5.3053 ppm
  solvent, energy differences 30.0565 ppm
  solvent shift 0.2997 ppm
  largest tensor deviation formula/energy 1.1e-04 ppm
zz: relaxed charges 29.2161, frozen charges 29.2161 ppm
London term omitted: isotropic 30.0605 ppm
after translation by [ 3. -2.  4.] bohr:
  full 30.0565 ppm, London term omitted 30.0108 ppm
  largest tensor change of the full result 2.2e-05 ppm
OK
```
